# Surface Dirac Cone of the Four-Band Bi2Se3 Model with a Hard Wall: a numerical check

```python
"""Surface Dirac cone of the four-band Bi2Se3-type model with a hard wall.

Crystal in z > 0, psi(0) = 0, k = |(kx, ky)|, kz = -i d/dz:
 H = C + D1 kz^2 + D2 k^2 + (M0 - B1 kz^2 - B2 k^2) tau_z
     + A1 kz tau_y + A2 (ky sigma_x - kx sigma_y) tau_x
Result under test, delta = D1/B1, eta = sign(A1 B1), s = +-1 the
eigenvalue of sigma_t = sigma.(z x k)/k:
 E_s = C + delta M0 + (D2 - delta B2) k^2 + s eta A2 sqrt(1-delta^2) k
 sum of decay constants      S = |A1| / sqrt(B1^2 - D1^2)
 product of decay constants  P = [M0 - B2 k^2
                 - s eta delta A2 k / sqrt(1-delta^2)] / B1
 bound state if and only if |D1| < |B1| and P > 0.
Independent side: diagonalization of a thick slab with two hard walls in a
Legendre polynomial basis. Energies in eV, lengths in angstrom.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.linalg import expm

one = np.eye(2)
px = np.array([[0, 1], [1, 0]], complex)
py = np.array([[0, -1j], [1j, 0]])
pz = np.diag([1.0, -1.0]).astype(complex)
I4 = np.eye(4)
TX, TY, TZ = (np.kron(one, m) for m in (px, py, pz))
SX, SY, SZ = (np.kron(m, one) for m in (px, py, pz))

base = dict(C=0.0, M0=0.4, A1=4.8, A2=3.0, B1=10.0, B2=30.0,
            D1=2.8, D2=10.0)


def model(**changes):
    return {**base, **changes}


def coefficient_matrices(q, kx, ky):
    """4x4 matrices multiplying kz^0, kz^1 and kz^2."""
    k2 = kx**2 + ky**2
    h0 = ((q['C'] + q['D2']*k2)*I4 + (q['M0'] - q['B2']*k2)*TZ
          + q['A2']*(ky*SX - kx*SY) @ TX)
    return h0, q['A1']*TY, q['D1']*I4 - q['B1']*TZ


def bulk_bands(q, kx, ky):
    kz = np.linspace(0, 1.5, 1501)[:, None, None]
    h0, h1, h2 = coefficient_matrices(q, kx, ky)
    return np.linalg.eigvalsh(h0 + kz*h1 + kz**2*h2)


def bulk_edges(q, kx, ky):
    bands = bulk_bands(q, kx, ky)
    return bands[:, 1].max(), bands[:, 2].min()


# Orthonormal polynomials that vanish at both walls of the slab
thickness, nbasis = 240.0, 80
coef = np.zeros((nbasis + 2, nbasis))
for n in range(nbasis):
    coef[n, n], coef[n + 2, n] = 1.0, -1.0
nodes, weights = leg.leggauss(nbasis + 6)
weights = weights*thickness/2
raw = leg.legvander(nodes, nbasis + 1) @ coef
raw_slope = (leg.legvander(nodes, nbasis) @ leg.legder(coef, axis=0)
             * 2/thickness)
chol = np.linalg.cholesky(raw.T @ (weights[:, None]*raw))
ortho = np.linalg.inv(chol).T
value, slope = raw @ ortho, raw_slope @ ortho
grad = value.T @ (weights[:, None]*slope)
grad = (grad - grad.T)/2
kin = slope.T @ (weights[:, None]*slope)
znodes = thickness*(nodes + 1)/2
position = value.T @ ((weights*znodes)[:, None]*value)


def slab_gap_states(q, kx, ky):
    """Hamiltonian and eigenvectors inside the bulk gap at this (kx, ky)."""
    h0, h1, h2 = coefficient_matrices(q, kx, ky)
    ham = (np.kron(np.eye(nbasis), h0) + np.kron(-1j*grad, h1)
           + np.kron(kin, h2))
    energy, vec = np.linalg.eigh(ham)
    low, high = bulk_edges(q, kx, ky)
    inside = (energy > low + 1e-5) & (energy < high - 1e-5)
    return ham, vec[:, inside]


def slab_surface(q, k, angle=0.7):
    """Observables of the states at the z = 0 wall and the far wall."""
    ham, vec = slab_gap_states(q, k*np.cos(angle), k*np.sin(angle))
    assert vec.shape[1] == 4
    sigma_t = np.kron(np.eye(nbasis), -np.sin(angle)*SX + np.cos(angle)*SY)
    zop = np.kron(position, I4)
    tzop = np.kron(np.eye(nbasis), TZ)
    sorter = vec.conj().T @ (zop/thickness + 2*sigma_t) @ vec
    states = vec @ np.linalg.eigh(sorter)[1]
    out = {}
    for column, label in enumerate([(-1, 'near'), (-1, 'far'),
                                    (1, 'near'), (1, 'far')]):
        c = states[:, column]
        mean = [np.vdot(c, op @ c).real for op in (ham, zop, sigma_t, tzop)]
        out[label] = (*mean, c.reshape(nbasis, 4))
    return out


def formula(q, k, s):
    """Derived energy, sum, product and the two decay constants."""
    d = q['D1']/q['B1']
    root = np.sqrt(1 - d*d)
    eta = np.sign(q['A1']*q['B1'])
    energy = (q['C'] + d*q['M0'] + (q['D2'] - d*q['B2'])*k*k
              + s*eta*q['A2']*root*k)
    total = abs(q['A1'])/np.sqrt(q['B1']**2 - q['D1']**2)
    product = (q['M0'] - q['B2']*k*k - s*eta*d*q['A2']*k/root)/q['B1']
    split = np.sqrt(complex(total**2/4 - product))
    return energy, total, product, total/2 + split, total/2 - split


def depth(total, product):
    return total/(2*product) + 1/total


# Unitary equivalence with the other common form of the model
W = expm(1j*np.pi/4*(SZ @ TZ - SZ))
kx, ky, kz = 0.11, -0.07, 0.23
h0, h1, h2 = coefficient_matrices(base, kx, ky)
k2 = kx**2 + ky**2
other = ((base['C'] + base['D1']*kz**2 + base['D2']*k2)*I4
         + (base['M0'] - base['B1']*kz**2 - base['B2']*k2)*TZ
         + base['A1']*kz*SZ @ TX + base['A2']*(kx*SX + ky*SY) @ TX)
assert np.allclose(W @ (h0 + kz*h1 + kz**2*h2) @ W.conj().T, other,
                   atol=1e-12)

# Energies, spin label, orbital weight, depth and density against the slab
k_example = 0.04
zsample = np.array([1.0, 3.0, 8.0, 15.0, 30.0])
sample = (leg.legvander(2*zsample/thickness - 1, nbasis + 1) @ coef) @ ortho
A_complex, A_double = 1.92, 3.84
tests = [(base, 0.0), (base, k_example), (model(A1=-4.8), k_example),
         (model(M0=-0.4, B1=-10.0, B2=-30.0), k_example),
         (model(A1=A_complex), 0.0), (model(A1=A_double), 0.0)]
worst_energy = worst_density = 0.0
records = []
for q, k in tests:
    numeric = slab_surface(q, k)
    records.append(numeric)
    for s in (1, -1):
        e, total, product, l1, l2 = formula(q, k, s)
        en, zn, sn, tn, c = numeric[(s, 'near')]
        worst_energy = max(worst_energy, abs(en - e))
        assert abs(en - e) < 1e-6
        assert abs(zn - depth(total, product)) < 1e-3
        assert abs(sn - s) < 1e-7
        assert abs(tn - q['D1']/q['B1']) < 1e-5
        # the far wall carries the reversed velocity
        assert abs(numeric[(s, 'far')][0] - formula(q, k, -s)[0]) < 1e-6
        if abs(total**2 - 4*product) > 1e-6:
            norm2 = 2*product*total/abs(total**2 - 4*product)
            shape = np.exp(-l1*zsample) - np.exp(-l2*zsample)
            dens = np.sum(abs(sample @ c)**2, axis=1)
            err = np.max(abs(dens - norm2*abs(shape)**2))
            worst_density = max(worst_density, err)
            assert err < 1e-5

# Existence at k = 0 for all sign choices of M0 and B1
counts = {}
for m0 in (0.4, -0.4):
    for b1 in (10.0, -10.0):
        found = slab_gap_states(model(M0=m0, B1=b1), 0.0, 0.0)[1].shape[1]
        counts[(m0, b1)] = found
        assert found == (4 if m0*b1 > 0 else 0)


# Branch end points: positive momentum at which the product P vanishes
def end_point(q, s):
    d = q['D1']/q['B1']
    lin = (s*np.sign(q['A1']*q['B1'])*d*q['A2']/np.sqrt(1 - d*d))
    return max(np.roots([q['B2'], lin, -q['M0']]).real)


ends = {s: end_point(base, s) for s in (1, -1)}
end_counts = {}
for k in (0.09, 0.115, 0.15):
    found = slab_gap_states(base, k, 0.0)[1].shape[1]
    end_counts[k] = found
    assert found == 2*sum(k < ends[s] for s in (1, -1))


# Number of decaying exponentials at k = 0 from the secular polynomial
def decaying_roots(q, energy):
    e = energy - q['C']
    poly = [q['B1']**2 - q['D1']**2,
            2*q['M0']*q['B1'] - q['A1']**2 - 2*e*q['D1'], q['M0']**2 - e*e]
    lam = np.sqrt(np.roots(poly).astype(complex))
    return int(np.sum(lam.real > 1e-7))


steep = model(D1=12.0)
band_min = bulk_bands(steep, 0.0, 0.0).min()
steep_max = max(decaying_roots(steep, e)
                for e in np.linspace(band_min + 0.01, 2.0, 400))
assert steep_max < 2
E0, S0, P0, L1, L2 = formula(base, 0.0, 1)
base_roots = decaying_roots(base, E0)
assert base_roots == 2

# Worked example
delta = base['D1']/base['B1']
v = (np.sign(base['A1']*base['B1'])*base['A2']*np.sqrt(1 - delta**2))
speed = v*const.e*const.angstrom/const.hbar
low, high = bulk_edges(base, 0.0, 0.0)
print("Inputs: C, M0 = %.1f, %.1f eV" % (base['C'], base['M0']))
print("A1, A2 = %.1f, %.1f eV angstrom" % (base['A1'], base['A2']))
print("B1, B2 = %.1f, %.1f eV angstrom^2" % (base['B1'], base['B2']))
print("D1, D2 = %.1f, %.1f eV angstrom^2" % (base['D1'], base['D2']))
print("delta = D1/B1 = %.2f; sqrt(1-delta^2) = %.2f"
      % (delta, np.sqrt(1 - delta**2)))
print("Bulk gap edges at k=0: %.4f, %.4f eV" % (low, high))
print("Dirac energy, formula: %.6f eV" % E0)
print("Dirac energy, slab: %.6f eV" % records[0][(1, 'near')][0])
print("S = %.4f 1/angstrom; P = %.4f 1/angstrom^2" % (S0, P0))
print("Decay constants at k=0: %.4f, %.4f 1/angstrom" % (L1.real, L2.real))
print("Decay lengths at k=0: %.3f, %.3f angstrom" % (1/L1.real, 1/L2.real))
print("Mean depth, formula: %.4f angstrom" % depth(S0, P0))
print("Mean depth, slab: %.4f angstrom" % records[0][(1, 'near')][1])
print("hbar times velocity v = %.4f eV angstrom" % v)
print("Dirac velocity = %.4e m/s" % speed)
print("Quadratic coefficient D2-delta*B2 = %.3f eV angstrom^2"
      % (base['D2'] - delta*base['B2']))
low, high = bulk_edges(base, k_example, 0.0)
print("At k = %.3f 1/angstrom: bulk edges %.5f, %.5f eV"
      % (k_example, low, high))
for s in (1, -1):
    e, total, product, l1, l2 = formula(base, k_example, s)
    near = records[1][(s, 'near')]
    print("s=%+d: E formula %.6f, slab %.6f eV" % (s, e, near[0]))
    print("s=%+d: P = %.6f 1/angstrom^2" % (s, product))
    print("s=%+d: decay constants %.5f, %.5f 1/angstrom"
          % (s, l1.real, l2.real))
    print("s=%+d: depth formula %.4f, slab %.4f angstrom"
          % (s, depth(total, product), near[1]))
    print("s=%+d: branch ends at k = %.5f 1/angstrom" % (s, ends[s]))
for k, found in end_counts.items():
    print("Slab gap states (both faces) at k=%.3f 1/angstrom: %d"
          % (k, found))
for (m0, b1), found in counts.items():
    print("M0=%+.1f eV, B1=%+.0f eV angstrom^2: %d gap states at k=0"
          % (m0, b1, found))
_, Sc, Pc, lc, _ = formula(model(A1=A_complex), 0.0, 1)
print("A1=%.2f eV angstrom: lambda = %.4f +- %.4f i 1/angstrom"
      % (A_complex, lc.real, abs(lc.imag)))
print("A1=%.2f: depth formula %.4f, slab %.4f angstrom"
      % (A_complex, depth(Sc, Pc), records[4][(1, 'near')][1]))
_, Sd, Pd, _, _ = formula(model(A1=A_double), 0.0, 1)
print("A1=%.2f eV angstrom: double root lambda = %.4f 1/angstrom"
      % (A_double, Sd/2))
print("A1=%.2f: depth formula %.4f, slab %.4f angstrom"
      % (A_double, depth(Sd, Pd), records[5][(1, 'near')][1]))
print("D1=%.1f eV angstrom^2 (above B1): most decaying roots in band: %d"
      % (steep['D1'], steep_max))
print("D1=%.1f eV angstrom^2: decaying roots at Dirac energy: %d"
      % (base['D1'], base_roots))
print("Slab thickness = %.0f angstrom; polynomials = %d"
      % (thickness, nbasis))
print("Largest energy difference, formula to slab: %.1e eV" % worst_energy)
print("Largest density difference: %.1e 1/angstrom" % worst_density)
print("done: every assertion held")
```

Output:

```
Inputs: C, M0 = 0.0, 0.4 eV
A1, A2 = 4.8, 3.0 eV angstrom
B1, B2 = 10.0, 30.0 eV angstrom^2
D1, D2 = 2.8, 10.0 eV angstrom^2
delta = D1/B1 = 0.28; sqrt(1-delta^2) = 0.96
Bulk gap edges at k=0: -0.4000, 0.4000 eV
Dirac energy, formula: 0.112000 eV
Dirac energy, slab: 0.112000 eV
S = 0.5000 1/angstrom; P = 0.0400 1/angstrom^2
Decay constants at k=0: 0.4000, 0.1000 1/angstrom
Decay lengths at k=0: 2.500, 10.000 angstrom
Mean depth, formula: 8.2500 angstrom
Mean depth, slab: 8.2500 angstrom
hbar times velocity v = 2.8800 eV angstrom
Dirac velocity = 4.3755e+05 m/s
Quadratic coefficient D2-delta*B2 = 1.600 eV angstrom^2
At k = 0.040 1/angstrom: bulk edges -0.35589, 0.38789 eV
s=+1: E formula 0.229760, slab 0.229760 eV
s=+1: P = 0.031700 1/angstrom^2
s=+1: decay constants 0.42550, 0.07450 1/angstrom
s=+1: depth formula 9.8864, slab 9.8864 angstrom
s=+1: branch ends at k = 0.10180 1/angstrom
s=-1: E formula -0.000640, slab -0.000640 eV
s=-1: P = 0.038700 1/angstrom^2
s=-1: decay constants 0.40427, 0.09573 1/angstrom
s=-1: depth formula 8.4599, slab 8.4599 angstrom
s=-1: branch ends at k = 0.13097 1/angstrom
Slab gap states (both faces) at k=0.090 1/angstrom: 4
Slab gap states (both faces) at k=0.115 1/angstrom: 2
Slab gap states (both faces) at k=0.150 1/angstrom: 0
M0=+0.4 eV, B1=+10 eV angstrom^2: 4 gap states at k=0
M0=+0.4 eV, B1=-10 eV angstrom^2: 0 gap states at k=0
M0=-0.4 eV, B1=+10 eV angstrom^2: 0 gap states at k=0
M0=-0.4 eV, B1=-10 eV angstrom^2: 4 gap states at k=0
A1=1.92 eV angstrom: lambda = 0.1000 +- 0.1732 i 1/angstrom
A1=1.92: depth formula 7.5000, slab 7.5000 angstrom
A1=3.84 eV angstrom: double root lambda = 0.2000 1/angstrom
A1=3.84: depth formula 7.5000, slab 7.5000 angstrom
D1=12.0 eV angstrom^2 (above B1): most decaying roots in band: 1
D1=2.8 eV angstrom^2: decaying roots at Dirac energy: 2
Slab thickness = 240 angstrom; polynomials = 80
Largest energy difference, formula to slab: 1.1e-15 eV
Largest density difference: 5.0e-15 1/angstrom
done: every assertion held
```
